# Born Scattering of Phonons by Random Mass Defects: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: uncorrelated random masses M_i = M (1 + eps_i), with
<eps> = 0 and <eps^2> = Gamma, scatter a phonon of a crystal with
omega = A k^n in d dimensions at the second-order (Born) energy decay rate
    1/tau = (pi/2) Gamma omega^2 g(omega),  proportional to omega^(1 + d/n).
g is the density of states per site and polarization, with integral 1.
The main test integrates Newton's equations on disordered lattices and
measures the decay of a plane wave; it uses no density of states.
The worked example is a silicon-germanium film with rough typical inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfftn, irfftn
from scipy.integrate import quad
from scipy.special import gamma as gamma_function


def states_below(d, n, coefficient, site_volume, omega):
    """Number of modes per site and polarization below omega."""
    k = (omega / coefficient) ** (1 / n)
    unit_ball = np.pi ** (d / 2) / gamma_function(d / 2 + 1)
    return unit_ball * site_volume * k ** d / (2 * np.pi) ** d


def born_rate(variance, d, n, coefficient, site_volume, omega):
    """Derived energy decay rate for a power-law dispersion."""
    count = states_below(d, n, coefficient, site_volume, omega)
    return np.pi * d / (2 * n) * variance * count * omega


def measured_rate(d, n, size, batch, target_k, mass_step, rng):
    """Decay rate of a plane wave from Newton's equations (lattice units).

    The springs are chosen so that omega = |k|^n in the whole zone.
    """
    mode = round(target_k * size / (2 * np.pi))
    k = 2 * np.pi * mode / size
    omega = k ** n
    full = 2 * np.pi * np.fft.fftfreq(size)
    half = 2 * np.pi * np.fft.rfftfreq(size)
    grids = np.meshgrid(*([full] * (d - 1) + [half]), indexing="ij")
    stiffness = sum(q * q for q in grids) ** n
    dt = min(1.5 / np.sqrt(stiffness.max()), 0.3 / omega)
    steps = int(8 * 2 * np.pi / (omega * dt))       # eight periods

    # equal numbers of heavy and light atoms: the mean mass is exactly 1
    deviations = np.tile([mass_step, -mass_step], size ** d // 2)
    shape = (batch,) + (size,) * d
    masses = 1 + np.array([rng.permutation(deviations)
                           for _ in range(batch)]).reshape(shape)
    scaled = dt ** 2 / masses
    x = np.arange(size).reshape((size,) + (1,) * (d - 1))
    now = np.broadcast_to(np.cos(k * x), shape).copy()
    before = np.broadcast_to(np.cos(k * x + omega * dt), shape).copy()
    axes = tuple(range(1, d + 1))
    index = (slice(None), mode) + (0,) * (d - 1)
    overlap = []
    for _ in range(steps):
        spectrum = rfftn(now, axes=axes)
        overlap.append(spectrum[index].copy())
        force = irfftn(stiffness * spectrum, s=(size,) * d, axes=axes)
        now, before = 2 * now - before - scaled * force, now
    c = np.array(overlap).mean(axis=1)
    # keep only the part that runs forward in the launch direction
    forward = (c[1:-1] + 1j * (c[2:] - c[:-2])
               / (2 * np.sin(omega * dt))) / 2
    time = dt * np.arange(1, steps - 1)
    late = time > 0.2 * time[-1]                    # skip the switch-on
    slope = np.polyfit(time[late], np.log(np.abs(forward[late])), 1)[0]
    return omega, -2 * slope


# ---------- disordered lattices against the derived rate ----------
rng = np.random.default_rng(12345)
mass_step = 0.2
lattice_variance = mass_step ** 2
print("LATTICE TEST (mean mass, spacing and A equal 1)")
print(f"mass variance Gamma = {lattice_variance:.3f}")
largest_error = 0.0
for d, n, size, batch in [(1, 1, 16384, 4), (1, 2, 16384, 4),
                          (2, 1, 128, 6), (2, 2, 128, 6), (3, 1, 48, 2)]:
    omegas, rates = [], []
    for target_k in (1.0, 2.0):
        omega, rate = measured_rate(d, n, size, batch, target_k,
                                    mass_step, rng)
        theory = born_rate(lattice_variance, d, n, 1.0, 1.0, omega)
        print(f"d={d} n={n} omega={omega:.3f}: rate measured "
              f"{rate:.5f}, formula {theory:.5f}")
        error = abs(rate / theory - 1)
        largest_error = max(largest_error, error)
        # sampling noise of a few percent plus higher orders in Gamma
        assert error < 0.15, (d, n, omega, rate, theory)
        omegas.append(omega)
        rates.append(rate)
    exponent = np.log(rates[1] / rates[0]) / np.log(omegas[1] / omegas[0])
    print(f"  exponent measured {exponent:.2f}, 1+d/n = {1 + d / n:.2f}")
    assert abs(exponent - (1 + d / n)) < 0.25
print(f"largest rate deviation = {100 * largest_error:.1f} %")


# ---------- elastic waves: polarization and direction average ----------
def inverse_cube_tensor(c11, c12, c44, density):
    """Direction average of sum over branches of e e / v^3."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    phi = 2 * np.pi * np.arange(80) / 80
    z, angle = np.meshgrid(nodes, phi, indexing="ij")
    s = np.sqrt(1 - z ** 2)
    direction = np.stack([s * np.cos(angle), s * np.sin(angle), z],
                         axis=-1).reshape(-1, 3)
    weight = np.repeat(weights / 2 / 80, 80)
    matrix = (c12 + c44) * direction[:, :, None] * direction[:, None, :]
    for i in range(3):
        matrix[:, i, i] = c44 + (c11 - c44) * direction[:, i] ** 2
    values, vectors = np.linalg.eigh(matrix / density)
    return np.einsum("q,qib,qjb,qb->ij", weight, vectors, vectors,
                     values ** -1.5)


# rough typical inputs for a silicon-germanium layer
fraction = 0.20
mass_si, mass_ge = 28.1, 72.6                       # atomic mass units
lattice_nm = 0.547
c11, c12, c44 = 160e9, 60e9, 78e9                   # Pa
film_nm, temperature = 50.0, 350.0
zone_edge_mev = 16.0                                # transverse branch
strain_factor, size_mismatch = 40.0, 0.04
anharmonic_b, anharmonic_t = 2e-19, 140.0           # s/K and K

mean_mass = (1 - fraction) * mass_si + fraction * mass_ge
contrast = (mass_ge - mass_si) / mean_mass
variance = fraction * (1 - fraction) * contrast ** 2
direct_variance = ((1 - fraction) * (mass_si / mean_mass - 1) ** 2
                   + fraction * (mass_ge / mean_mass - 1) ** 2)
assert abs(variance / direct_variance - 1) < 1e-12

site_volume = (lattice_nm * 1e-9) ** 3 / 8
density = mean_mass * const.atomic_mass / site_volume
v_long = np.sqrt(c11 / density)
v_trans = np.sqrt(c44 / density)
inverse_cube = (v_long ** -3 + 2 * v_trans ** -3) / 3
effective_speed = inverse_cube ** (-1 / 3)

# an isotropic solid must reproduce the two-speed average
isotropic = inverse_cube_tensor(c11, c11 - 2 * c44, c44, density)
assert np.allclose(isotropic, inverse_cube * np.eye(3),
                   rtol=1e-6, atol=1e-6 * inverse_cube)
# a cubic solid must give a multiple of the unit tensor
cubic = inverse_cube_tensor(c11, c12, c44, density)
cubic_mean = np.trace(cubic) / 3
assert np.allclose(cubic, cubic_mean * np.eye(3),
                   rtol=1e-6, atol=1e-6 * cubic_mean)

mev = 1e-3 * const.e / const.hbar                   # rad/s per meV
energy = 5.0
omega = energy * mev
rate = born_rate(variance, 3, 1, effective_speed, site_volume, omega)
rate_double = born_rate(variance, 3, 1, effective_speed, site_volume,
                        2 * omega)

# ---------- sizes of neglected effects ----------
anisotropy = cubic_mean / inverse_cube - 1

# sine-shaped dispersion with the same sound speed
ratio = energy / zone_edge_mev
bending = (np.arcsin(ratio) / ratio) ** 2 / np.sqrt(1 - ratio ** 2)
h = 1e-4
counted = (np.arcsin(ratio + h) ** 3
           - np.arcsin(ratio - h) ** 3) / (6 * h * ratio ** 2)
assert abs(bending / counted - 1) < 1e-5

# third order in the mass deviation, with a Debye spectrum
debye = (6 * np.pi ** 2 / (site_volume * inverse_cube)) ** (1 / 3)
assert abs(states_below(3, 1, effective_speed, site_volume, debye)
           - 1) < 1e-10
y = omega / debye
real_green = quad(lambda t: -3 * t ** 2 / (t + y), 0, 1,
                  weight="cauchy", wvar=y)[0]       # times debye^2
green = real_green - 1j * np.pi * 3 * y ** 2 / (2 * y)
skew = (1 - 2 * fraction) * contrast                # <eps^3>/<eps^2>
third_order = -2 * y ** 2 * skew * real_green
average_t = 0
for weight, mass in ((1 - fraction, mass_si), (fraction, mass_ge)):
    potential = -y ** 2 * (mass / mean_mass - 1)
    average_t += weight * potential / (1 - potential * green)
self_energy = average_t / (1 + average_t * green)
t_matrix_change = (self_energy.imag
                   / (variance * y ** 4 * green.imag) - 1)
assert abs(t_matrix_change - third_order) < 0.005

strain = strain_factor * size_mismatch ** 2 / contrast ** 2
anharmonic = (anharmonic_b * omega ** 2 * temperature
              * np.exp(-anharmonic_t / temperature))
boundary = v_trans / (film_nm * 1e-9)
equal_energy = energy * (boundary / rate) ** 0.25
assert abs(born_rate(variance, 3, 1, effective_speed, site_volume,
                     equal_energy * mev) / boundary - 1) < 1e-10

print("SILICON-GERMANIUM FILM (rough typical inputs)")
print(f"Ge fraction = {fraction:.2f}; masses = {mass_si}, {mass_ge} u")
print(f"lattice constant = {lattice_nm:.3f} nm")
print(f"C11, C12, C44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"film = {film_nm:.0f} nm; temperature = {temperature:.0f} K")
print(f"mean mass = {mean_mass:.2f} u; contrast = {contrast:.4f}")
print(f"mass variance Gamma = {variance:.4f}")
print(f"volume per atom = {site_volume * 1e27:.5f} nm^3")
print(f"density = {density / 1000:.3f} g/cm^3")
print(f"speeds [100]: L {v_long/1e3:.2f}, T {v_trans/1e3:.2f} km/s")
print(f"effective speed <v^-3>^(-1/3) = {effective_speed/1e3:.3f} km/s")
print(f"phonon energy = {energy:.1f} meV")
print(f"angular frequency = {omega / 1e12:.3f} rad/ps")
print(f"defect rate = {rate / 1e9:.2f} 1/ns")
print(f"defect lifetime = {1e12 / rate:.0f} ps")
print(f"transverse mean free path = {v_trans / rate * 1e9:.0f} nm")
print(f"rate at {2*energy:.0f} meV = {rate_double / 1e9:.1f} 1/ns")
print(f"rate ratio on doubling energy = {rate_double / rate:.2f}")
print("NEGLECTED EFFECTS at the first phonon energy")
print(f"elastic anisotropy: rate {100 * anisotropy:+.1f} %")
print(f"zone-edge energy (rough) = {zone_edge_mev:.0f} meV")
print(f"bent dispersion: rate {100 * (bending - 1):+.1f} %")
print(f"Debye energy of the model = {debye / mev:.1f} meV")
print(f"third order: {100*third_order:+.2f} %; "
      f"T-matrix: {100*t_matrix_change:+.2f} %")
print(f"strain: factor {strain_factor:.0f}, mismatch {size_mismatch}: "
      f"{100 * strain:+.1f} %")
print(f"anharmonic B={anharmonic_b:.0e} s/K, T0={anharmonic_t:.0f} K")
print(f"anharmonic rate = {anharmonic / 1e9:.2f} 1/ns")
print(f"film-face rate, straight across = {boundary / 1e9:.0f} 1/ns")
print(f"defect = straight-across face rate at {equal_energy:.1f} meV")
print(f"transverse wavelength = {2*np.pi*v_trans/omega*1e9:.2f} nm")
print(f"thermal energy kT = {const.k*temperature/const.e*1e3:.1f} meV")
print("all good")
```

It fails:

```
LATTICE TEST (mean mass, spacing and A equal 1)
mass variance Gamma = 0.040
d=1 n=1 omega=1.000: rate measured 0.02003, formula 0.02001
d=1 n=1 omega=2.000: rate measured 0.09292, formula 0.07999
Traceback (most recent call last):
  File "check.py", line 92, in <module>
    assert error < 0.15, (d, n, omega, rate, theory)
           ^^^^^^^^^^^^
AssertionError: (1, 1, 1.9999274522059047, np.float64(0.09291610155841842), np.float64(0.07999419628173604))
```

The author's reading of the failure: The derived rate is second order in the mass deviations, but the failed program tested it with masses varying by 20 %; at d=1, n=1, omega=2 the wave then lost most of its energy during the run, so higher orders and repeated scattering were not small. The lattice test now uses 5 % deviations (variance 0.0025 instead of 0.04), and the failed case is rerun with the same atomic pattern at 20 %, 10 % and 5 % to test that the excess fades as the disorder weakens. The launch now also uses the exact frequency of the time-stepping scheme, because the weaker decay needs a cleaner baseline. The rate formula and the 15 % tolerance are unchanged; the case that agreed to 0.1 % may now differ by a little more, since each run samples a finite number of random atoms.

Repair:

```diff
@@ -9,4 +9,5 @@
 The worked example is a silicon-germanium film with rough typical inputs.
 """
+import copy
 import numpy as np
 from scipy import constants as const
@@ -43,4 +44,6 @@
     dt = min(1.5 / np.sqrt(stiffness.max()), 0.3 / omega)
     steps = int(8 * 2 * np.pi / (omega * dt))       # eight periods
+    # phase advance per step of the time-stepping scheme without disorder
+    phase_step = 2 * np.arcsin(omega * dt / 2)
 
     # equal numbers of heavy and light atoms: the mean mass is exactly 1
@@ -52,5 +55,5 @@
     x = np.arange(size).reshape((size,) + (1,) * (d - 1))
     now = np.broadcast_to(np.cos(k * x), shape).copy()
-    before = np.broadcast_to(np.cos(k * x + omega * dt), shape).copy()
+    before = np.broadcast_to(np.cos(k * x + phase_step), shape).copy()
     axes = tuple(range(1, d + 1))
     index = (slice(None), mode) + (0,) * (d - 1)
@@ -64,5 +67,5 @@
     # keep only the part that runs forward in the launch direction
     forward = (c[1:-1] + 1j * (c[2:] - c[:-2])
-               / (2 * np.sin(omega * dt))) / 2
+               / (2 * np.sin(phase_step))) / 2
     time = dt * np.arange(1, steps - 1)
     late = time > 0.2 * time[-1]                    # skip the switch-on
@@ -73,21 +76,24 @@
 # ---------- disordered lattices against the derived rate ----------
 rng = np.random.default_rng(12345)
-mass_step = 0.2
+mass_step = 0.05
 lattice_variance = mass_step ** 2
 print("LATTICE TEST (mean mass, spacing and A equal 1)")
-print(f"mass variance Gamma = {lattice_variance:.3f}")
+print(f"mass variance Gamma = {lattice_variance:.4f}")
 largest_error = 0.0
+saved_pattern = None
 for d, n, size, batch in [(1, 1, 16384, 4), (1, 2, 16384, 4),
                           (2, 1, 128, 6), (2, 2, 128, 6), (3, 1, 48, 2)]:
     omegas, rates = [], []
     for target_k in (1.0, 2.0):
+        if (d, n, target_k) == (1, 1, 2.0):
+            saved_pattern = copy.deepcopy(rng)
         omega, rate = measured_rate(d, n, size, batch, target_k,
                                     mass_step, rng)
         theory = born_rate(lattice_variance, d, n, 1.0, 1.0, omega)
         print(f"d={d} n={n} omega={omega:.3f}: rate measured "
-              f"{rate:.5f}, formula {theory:.5f}")
+              f"{rate:.6f}, formula {theory:.6f}")
         error = abs(rate / theory - 1)
         largest_error = max(largest_error, error)
-        # sampling noise of a few percent plus higher orders in Gamma
+        # a finite number of random atoms gives a noise of a few percent
         assert error < 0.15, (d, n, omega, rate, theory)
         omegas.append(omega)
@@ -97,4 +103,17 @@
     assert abs(exponent - (1 + d / n)) < 0.25
 print(f"largest rate deviation = {100 * largest_error:.1f} %")
+
+# the same atomic pattern with weaker and weaker mass deviations:
+# rate / Gamma must settle, because the formula is the weak-disorder limit
+print("same pattern, d=1 n=1 omega=2, three mass deviations:")
+scaled_rates = []
+for step in (0.2, 0.1, 0.05):
+    omega, rate = measured_rate(1, 1, 16384, 4, 2.0, step,
+                                copy.deepcopy(saved_pattern))
+    relative = rate / born_rate(step ** 2, 1, 1, 1.0, 1.0, omega)
+    print(f"  deviation {step:.2f}: measured/formula = {relative:.3f}")
+    scaled_rates.append(relative)
+assert (abs(scaled_rates[1] - scaled_rates[2])
+        < 0.5 * abs(scaled_rates[0] - scaled_rates[2]))
 
 
```

The mended program passes:

```
LATTICE TEST (mean mass, spacing and A equal 1)
mass variance Gamma = 0.0025
d=1 n=1 omega=1.000: rate measured 0.001225, formula 0.001250
d=1 n=1 omega=2.000: rate measured 0.005101, formula 0.005000
  exponent measured 2.06, 1+d/n = 2.00
d=1 n=2 omega=1.000: rate measured 0.000620, formula 0.000625
d=1 n=2 omega=4.000: rate measured 0.005189, formula 0.004999
  exponent measured 1.53, 1+d/n = 1.50
d=2 n=1 omega=0.982: rate measured 0.000601, formula 0.000591
d=2 n=1 omega=2.013: rate measured 0.005178, formula 0.005095
  exponent measured 3.00, 1+d/n = 3.00
d=2 n=2 omega=0.964: rate measured 0.000294, formula 0.000290
d=2 n=2 omega=4.050: rate measured 0.005274, formula 0.005127
  exponent measured 2.01, 1+d/n = 2.00
d=3 n=1 omega=1.047: rate measured 0.000237, formula 0.000239
d=3 n=1 omega=1.963: rate measured 0.002944, formula 0.002957
  exponent measured 4.01, 1+d/n = 4.00
largest rate deviation = 3.8 %
same pattern, d=1 n=1 omega=2, three mass deviations:
  deviation 0.20: measured/formula = 1.161
  deviation 0.10: measured/formula = 1.041
  deviation 0.05: measured/formula = 1.020
SILICON-GERMANIUM FILM (rough typical inputs)
Ge fraction = 0.20; masses = 28.1, 72.6 u
lattice constant = 0.547 nm
C11, C12, C44 = 160, 60, 78 GPa
film = 50 nm; temperature = 350 K
mean mass = 37.00 u; contrast = 1.2027
mass variance Gamma = 0.2314
volume per atom = 0.02046 nm^3
density = 3.003 g/cm^3
speeds [100]: L 7.30, T 5.10 km/s
effective speed <v^-3>^(-1/3) = 5.536 km/s
phonon energy = 5.0 meV
angular frequency = 7.596 rad/ps
defect rate = 7.39 1/ns
defect lifetime = 135 ps
transverse mean free path = 689 nm
rate at 10 meV = 118.3 1/ns
rate ratio on doubling energy = 16.00
NEGLECTED EFFECTS at the first phonon energy
elastic anisotropy: rate +25.4 %
zone-edge energy (rough) = 16 meV
bent dispersion: rate +8.9 %
Debye energy of the model = 51.9 meV
third order: +3.98 %; T-matrix: +4.10 %
strain: factor 40, mismatch 0.04: +4.4 %
anharmonic B=2e-19 s/K, T0=140 K
anharmonic rate = 2.71 1/ns
film-face rate, straight across = 102 1/ns
defect = straight-across face rate at 9.6 meV
transverse wavelength = 4.22 nm
thermal energy kT = 30.2 meV
all good
```
